# Low-temperature polar-optical mobility: what the electron's own energy changes

**Result under study.** For $kT\ll\hbar\omega$, with $\omega$ the LO phonon frequency, the polar-optical mobility is

$$\mu_0=\frac{e}{2\alpha\omega N m^*}=\frac{e\,[\exp(\hbar\omega/kT)-1]}{2\alpha\omega m^*},\qquad N=\frac{1}{\exp(\hbar\omega/kT)-1}.$$

Here $\alpha$ is the Fröhlich constant and $m^*$ the band mass. The assumption I examine is that the electron has zero energy before it absorbs a phonon. I drop it and find

$$\frac{\mu}{\mu_0}=1+\frac{55}{36}\,\frac{kT}{\hbar\omega}+\dots$$

**Premises I keep.** One isotropic parabolic band, one dispersionless LO branch, phonons in equilibrium, nondegenerate electrons, no screening, and no other scattering. Rates are golden-rule rates, so I compute the coefficient of $1/\alpha$ in the mobility, in the limit $\alpha\to0$ at fixed temperature.

## Where the assumption enters

I measure energy as $x=E/\hbar\omega$ and wave vectors in units of $k_0=\sqrt{2m^*\omega/\hbar}$, so that $x=\kappa^2$. In a crystal of volume $V$ the squared Fröhlich matrix element, without its phonon occupation factor, is

$$|M_q|^2=\frac{4\pi\alpha(\hbar\omega)^2}{V k_0 q^2}.$$

Absorption takes $\kappa$ to $\kappa'$ with $\kappa'^2=\kappa^2+1$. With $c$ the cosine of the angle between the two wave vectors, the golden rule gives

$$\Gamma_{\rm abs}=2\alpha\omega N\,\frac{\kappa'}{2}\int_{-1}^{1}\frac{dc}{\kappa^2+\kappa'^2-2\kappa\kappa' c}.$$

Now the assumption: put $\kappa=0$. The denominator becomes 1 and two things follow.

1. The rate is $2\alpha\omega N$.
2. The final direction is isotropic, so one absorption erases the momentum.

Together they give $1/\tau_0=2\alpha\omega N$ and hence $\mu_0$. At finite $\kappa$ both statements change, and I need both changes to the same order in $x$.

## Exact angular factors

I set $\kappa=\sinh a$ and $\kappa'=\cosh a$, so $a=\operatorname{arsinh}\sqrt{x}$ and $\kappa'\pm\kappa=e^{\pm a}$. The angular integral is then $2a/(\kappa\kappa')$, and

$$\Gamma_{\rm abs}=2\alpha\omega N\,\frac{a}{\sinh a}.$$

The mean cosine of the deflection, with the same weight $1/q^2$, is

$$\langle c\rangle=\coth 2a-\frac{1}{2a}\equiv L(a).$$

Emission from $\kappa'$ back to the shell $\kappa$ has the same angular weight, hence the same mean cosine $L(a)$. Its rate is $2\alpha\omega(N+1)\,a/\cosh a$.

## Momentum that survives the round trip

An electron that starts at $x<1$ absorbs a phonon and sits at $1+x$. From there it can emit and return to $x$. If emission comes before any second absorption, the mean fraction of the original momentum left after the round trip is $L^2$. This suggests

$$\frac1\tau=2\alpha\omega N\,\frac{a}{\sinh a}\,\bigl(1-L^2\bigr).$$

I check this against the Boltzmann equation. For a force $\mathbf F$ I write $f=f_0(1+\mathbf F\cdot\mathbf v\,\tau/kT)$. Detailed balance turns the linearised equation into

$$\mathbf v=\sum_{\mathbf k'}W(\mathbf k\to\mathbf k')\,(\mathbf v\tau-\mathbf v'\tau').$$

Energies couple in steps of one phonon. On the rungs $x_n=n+x$ with $0<x<1$, let $u_n=2\alpha\omega\sqrt{x_n}\,\tau(x_n)$, $a_n=\operatorname{arsinh}\sqrt{x_n}$ and $L_n=L(a_n)$. Inserting the rates and mean cosines gives

$$x_n=N a_n(u_n-L_nu_{n+1})+(N+1)a_{n-1}(u_n-L_{n-1}u_{n-1}),$$

where the second term is absent for $n=0$. I first cut the ladder by setting $u_2=0$; in the equation for $u_1$ this quantity carries a factor $N$. With $b=(N+1)a_0+Na_1$ the two remaining equations give

$$u_0=\frac{x/(Na_0)+L_0(1+x)/b}{1-(N+1)a_0L_0^2/b},\qquad
u_1=\frac{1+x+(N+1)a_0L_0u_0}{b}.$$

For $N\to0$ at fixed $x$ this becomes $u_0=x/[Na_0(1-L_0^2)]$, which is the round-trip formula.

The limit also survives the thermal average. Relative to the first term of the numerator, the second is at most $NL_0(1+x)/x$, which grows as $N/\sqrt{x}$ at small $x$. The weight $x^{3/2}$ in the mobility makes it integrable. In the denominator, $(N+1)a_0/b$ differs from 1 by at most $Na_1/a_0$, and the factor $L_0^2$ removes the divergence at small $x$. Both pieces therefore carry $N$, which vanishes faster than any power of $kT/\hbar\omega$.

## The first correction

At small $x$,

$$\frac{a}{\sinh a}=1-\frac{x}{6}+\dots,\qquad L=\frac{2}{3}\sqrt{x}+\dots,\qquad L^2=\frac{4x}{9}+\dots$$

so

$$\frac{\tau}{\tau_0}=1+\left(\frac16+\frac49\right)x+\dots=1+\frac{11}{18}x+\dots$$

The first part is the slower absorption rate. The second is the momentum kept through absorption and emission, and it is $8/3$ times the first. Had I put the finite energy into the absorption rate and still called every collision randomising, I would have missed the larger part.

The mobility is $\mu=(e/m^*)\langle x\tau\rangle/\langle x\rangle$, averaged with the density of states $\sqrt{x}$ and the Boltzmann factor $e^{-x/t}$, where $t=kT/\hbar\omega$. Since $\langle x^2\rangle/\langle x\rangle=5t/2$,

$$\frac{\mu}{\mu_0}=1+\frac{11}{18}\cdot\frac{5t}{2}+\dots=1+\frac{55}{36}\,t+\dots$$

Electrons at $x>1$ can emit at once, which this expansion ignores. Their weight contains $e^{-1/t}$, so they leave the coefficient of $t$ unchanged. At a finite temperature they still have to be counted, and I do that next.

## Size in a model stannate at 150 K

I take a model perovskite stannate conductor with an assumed LO phonon energy of 80 meV and an assumed band mass of 0.2 free-electron masses. The numbers below belong to this model. I leave $\alpha$ free, because it cancels from $\mu/\mu_0$.

At 150 K the expansion parameter is $t=$ 0.162 and the phonon occupation is $N=$ 0.00206. The first correction is therefore 24.7 %. Of this, 6.73 % comes from the absorption rate and 18.0 % from the surviving momentum.

To see what the linear term leaves out, I evaluate the mobility from the ladder:

$$\frac{\mu}{\mu_0}=\frac{N}{\Gamma(5/2)\,t^{5/2}}\sum_n\int_0^1 (n+x)\,u_n\,e^{-(n+x)/t}\,dx.$$

| Step | $\mu/\mu_0$ |
|---|---|
| Zero initial energy | 1 |
| First correction, $1+55t/36$ | 1.247 |
| Round-trip formula averaged over all $x$ | 1.219 |
| Ladder with three rungs, $u_3=0$ | 1.178 |

The third line keeps every power of $x$ in the round-trip formula but extends it to $x>1$, where it omits direct emission. It lies below the linear estimate. The fourth line includes emission from $x>1$ and finite $N$, and is lower again. Two rungs and three rungs agree to better than one part in a thousand, so the cut does not decide the result at this accuracy.

At 150 K the assumption thus costs 17.8 % of $\mu_0$ in the model, against the 24.7 % of the linear term. The sign is the same: $\mu_0$ is too low.

In absolute terms, $\alpha\mu_0$ is 1.76 × 10⁴ cm²/(V s), and the three-rung ladder raises $\alpha\mu$ to 2.07 × 10⁴ cm²/(V s).

## What it does to extracted parameters

**Coupling constant.** Suppose I know $\mu$, $m^*$ and $\omega$ and solve $\mu=\mu_0$ for $\alpha$. Since $\mu_0\propto1/\alpha$, I get the true $\alpha$ divided by $\mu/\mu_0$. In the model at 150 K that is 0.849 of the true value.

**Phonon energy.** Suppose instead I read the phonon energy from the slope of $\ln\mu$ against $1/kT$. To first order the correction adds $55kT/(36\hbar\omega)$ to $\ln\mu$. Up to terms exponentially small in $\hbar\omega/kT$, the slope is

$$\frac{d\ln\mu}{d(1/kT)}=\hbar\omega\left[1-\frac{55}{36}\left(\frac{kT}{\hbar\omega}\right)^2+\dots\right].$$

The leading shift lowers the apparent phonon energy by 3.99 % at 150 K. It is smaller than the first correction to the mobility by the factor $t$, because the correction varies as a power of temperature while $\mu_0$ varies exponentially.